# Exact Spin and Pseudospin Doublets of the Dirac Equation: test program

```python
"""
Result under test: the Dirac Hamiltonian
    H = alpha.p + beta (1 + S) + V        (hbar = c = m = 1)
has exact spin doublets when S = V and exact pseudospin doublets when S = -V.
Sigma = V + S acts on the upper component, Delta = V - S on the lower one.
F and G are r times the upper and lower radial functions:
    F' + kappa F/r = (1 + E - Delta) G,   G' - kappa G/r = (1 - E + Sigma) F.
Spin partners: kappa = -l-1 and l.  Pseudospin partners: kappa = -lt and lt+1,
where l and lt are the orbital numbers of the upper and lower components.
Energies are in m c^2, lengths in hbar/(m c).
"""
import itertools
import numpy as np
from scipy.optimize import brentq

DEPTH, RANGE, STIFFNESS = 0.6, 8.0, 0.02
R_START, R_MATCH, R_END = 0.01, 6.0, 45.0
E_LIMIT = 0.95
KAPPAS = [-4, -3, -2, -1, 1, 2, 3, 4]


def gauss(r):
    return np.exp(-(r / RANGE) ** 2)


def gaussian_well(sigma_strength, delta_strength):
    return lambda r: (sigma_strength * gauss(r), delta_strength * gauss(r))


def confining_well(r):
    return 0.0 * r, STIFFNESS * r**2


# ---------- Dirac levels by two-sided integration, each kappa separately ----------
def march(F, G, kappa, E, radii, well):
    """Fourth-order Runge-Kutta in log(r); radii also contain the midpoints."""
    h = 2.0 * np.log(radii[1] / radii[0])
    sigma, delta = well(radii)
    nodes = np.zeros(len(E), dtype=int)
    a0 = radii[0] * (1 + E - delta[0])
    b0 = radii[0] * (1 - E + sigma[0])
    for i in range(0, len(radii) - 1, 2):
        am = radii[i + 1] * (1 + E - delta[i + 1])
        bm = radii[i + 1] * (1 - E + sigma[i + 1])
        a1 = radii[i + 2] * (1 + E - delta[i + 2])
        b1 = radii[i + 2] * (1 - E + sigma[i + 2])
        f1, g1 = a0 * G - kappa * F, b0 * F + kappa * G
        x, y = F + 0.5 * h * f1, G + 0.5 * h * g1
        f2, g2 = am * y - kappa * x, bm * x + kappa * y
        x, y = F + 0.5 * h * f2, G + 0.5 * h * g2
        f3, g3 = am * y - kappa * x, bm * x + kappa * y
        x, y = F + h * f3, G + h * g3
        f4, g4 = a1 * y - kappa * x, b1 * x + kappa * y
        F_new = F + h / 6 * (f1 + 2 * (f2 + f3) + f4)
        G = G + h / 6 * (g1 + 2 * (g2 + g3) + g4)
        nodes += (F_new < 0) != (F < 0)
        F, a0, b0 = F_new, a1, b1
    size = np.hypot(F, G)
    return F / size, G / size, nodes


def mismatch(kappa, E, well):
    inner = np.geomspace(R_START, R_MATCH, 2401)
    outer = np.geomspace(R_END, R_MATCH, 2801)
    sigma, delta = well(np.array([R_START, R_END]))
    small = R_START / (2 * np.abs(kappa) + 1)
    F = np.where(kappa < 0, 1.0, (1 + E - delta[0]) * small)
    G = np.where(kappa < 0, (1 - E + sigma[0]) * small, 1.0)
    F_in, G_in, nodes_in = march(F, G, kappa, E, inner, well)
    a, b = 1 + E - delta[1], 1 - E + sigma[1]
    decay = np.sqrt((kappa / R_END) ** 2 + a * b)
    F_out, G_out, nodes_out = march(a, kappa / R_END - decay, kappa, E, outer, well)
    return F_in * G_out - G_in * F_out, nodes_in + nodes_out


def dirac_levels(well, kappas=KAPPAS, low=-E_LIMIT, high=E_LIMIT):
    """For each kappa: list of (energy, number of nodes of F)."""
    grid = np.linspace(low, high, int(round((high - low) / 0.01)) + 1)
    k, e = np.meshgrid(np.array(kappas, float), grid, indexing="ij")
    d = mismatch(k.ravel(), e.ravel(), well)[0].reshape(k.shape)
    row, col = np.nonzero(d[:, :-1] * d[:, 1:] < 0)
    result = {kap: [] for kap in kappas}
    if len(row) == 0:
        return result
    left, right = grid[col], grid[col + 1]
    kap = np.array(kappas, float)[row]
    pick = np.arange(len(row))
    for _ in range(2):
        e = left[:, None] + (right - left)[:, None] * np.linspace(0, 1, 31)
        d, nodes = mismatch(np.repeat(kap, 31), e.ravel(), well)
        d, nodes = d.reshape(e.shape), nodes.reshape(e.shape)
        j = np.argmax(d[:, :-1] * d[:, 1:] <= 0, axis=1)
        left, right = e[pick, j], e[pick, j + 1]
    dl, dr = d[pick, j], d[pick, j + 1]
    energy = left - dl * (right - left) / (dr - dl)
    for i in pick:
        result[kappas[row[i]]].append((energy[i], int(nodes[i, j[i]])))
    return result


def energies(levels, kappa):
    return np.array([level[0] for level in levels[kappa]])


def node_counts(levels, kappa):
    return np.array([level[1] for level in levels[kappa]])


# ---------- Spin-free second-order equation on a Chebyshev grid ----------
N_CHEB, BOX = 72, 55.0
index = np.arange(N_CHEB + 1)
x_cheb = np.cos(np.pi * index / N_CHEB)
c = np.ones(N_CHEB + 1)
c[[0, -1]] = 2.0
c *= (-1.0) ** index
DIFF = np.outer(c, 1 / c) / (x_cheb[:, None] - x_cheb + np.eye(N_CHEB + 1))
DIFF -= np.diag(DIFF.sum(axis=1))
DIFF *= 2 / BOX
r_cheb = BOX * (x_cheb + 1) / 2
WEIGHTS = np.linalg.inv(DIFF[:-1, :-1])[0]


def spin_free_matrix(l, E):
    r = r_cheb[1:-1]
    kinetic = -(DIFF @ DIFF)[1:-1, 1:-1] + np.diag(l * (l + 1) / r**2)
    return kinetic / (E + 1) - np.diag(DEPTH * gauss(r))


def spin_free_levels(l):
    def gap(E, i):
        return np.sort(np.linalg.eigvals(spin_free_matrix(l, E)).real)[i] - (E - 1)
    found = []
    while gap(E_LIMIT, len(found)) < 0:
        found.append(brentq(gap, 1 - DEPTH, E_LIMIT, args=(len(found),), xtol=1e-12))
    return np.array(found)


def splitting_slope(l, E):
    """Predicted splitting per unit strength d, for Delta = -d * gauss(r)."""
    values, vectors = np.linalg.eig(spin_free_matrix(l, E))
    F = np.zeros(N_CHEB + 1)
    F[1:-1] = vectors[:, np.argmin(abs(values - (E - 1)))].real
    dF, F, r = (DIFF @ F)[:-1], F[:-1], r_cheb[:-1]
    G = (dF + l * F / r) / (E + 1)
    norm = WEIGHTS @ (F**2 + G**2)
    gradient_over_r = 2 / RANGE**2 * gauss(r)
    return (2 * l + 1) / (E + 1) ** 2 * (WEIGHTS @ (gradient_over_r * F**2)) / norm


# ---------- Conserved spins without spherical symmetry ----------
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
waves = np.array(list(itertools.product([-1, 0, 1], repeat=3))) + [0.2, 0.3, 0.1]
transfer = waves[:, None, :] - waves[None, :, :]
centres = np.array([[0.0, 0.0, 0.0], [1.1, 0.3, 0.0], [0.2, 0.9, 1.4]])
potential = -0.1 * sum(np.exp(-(transfer**2).sum(-1) / 4 - 1j * transfer @ centre)
                       for centre in centres)
unit = np.eye(2 * len(waves))
zero = np.zeros_like(unit)
sigma_p = sum(np.kron(pauli[i], np.diag(waves[:, i])) for i in range(3))
helicity = sigma_p @ np.kron(np.eye(2), np.diag(1 / np.linalg.norm(waves, axis=1)))
pot = np.kron(np.eye(2), potential)


def largest_commutator(sigma_block, delta_block, pseudo):
    H = np.block([[unit + sigma_block, sigma_p], [sigma_p, -unit + delta_block]])
    worst = 0.0
    for matrix in pauli:
        s = np.kron(matrix / 2, np.eye(len(waves)))
        turned = helicity @ s @ helicity
        upper, lower = (turned, s) if pseudo else (s, turned)
        spin = np.block([[upper, zero], [zero, lower]])
        worst = max(worst, abs(H @ spin - spin @ H).max())
    return worst


comm_spin = largest_commutator(2 * pot, zero, False)
comm_pseudo = largest_commutator(zero, 2 * pot, True)
comm_vector = largest_commutator(pot, pot, False)
comm_vector_pseudo = largest_commutator(pot, pot, True)
assert comm_spin < 1e-12 and comm_pseudo < 1e-12
assert comm_vector > 1e-3 and comm_vector_pseudo > 1e-3

print(f"Gaussian depth {DEPTH} mc^2, range {RANGE} hbar/(mc)")
print(f"Confining coefficient a = {STIFFNESS} (units hbar=c=m=1)")
print(f"Gap levels searched: |E| < {E_LIMIT} mc^2")
print(f"Largest commutator, S=V, spin: {comm_spin:.1e} mc^2 hbar")
print(f"Largest commutator, S=-V, pseudospin: {comm_pseudo:.1e} mc^2 hbar")
print(f"Same for S=0, spin: {comm_vector:.4f} mc^2 hbar")
print(f"Same for S=0, pseudospin: {comm_vector_pseudo:.4f} mc^2 hbar")

# ---------- Equal potentials ----------
spin = dirac_levels(gaussian_well(-DEPTH, 0.0))
reference = {l: spin_free_levels(l) for l in range(4)}
assert len(reference[1]) > 0 and len(reference[2]) > 0
spin_error = spin_gap = 0.0
print("S=V: l, F nodes, E(j=l+1/2), E(j=l-1/2), spin-free E [mc^2]")
for l in range(4):
    partners = [-l - 1] + ([l] if l else [])
    for kappa in partners:
        assert len(spin[kappa]) == len(reference[l])
        error = np.abs(energies(spin, kappa) - reference[l])
        spin_error = max(spin_error, error.max(initial=0))
        assert np.array_equal(node_counts(spin, kappa), np.arange(len(reference[l])))
    if l:
        gap = np.abs(energies(spin, -l - 1) - energies(spin, l))
        spin_gap = max(spin_gap, gap.max(initial=0))
    for n, E_ref in enumerate(reference[l]):
        second = f"{spin[l][n][0]:.6f}" if l else "none"
        print(f"  {l} {n} {spin[-l-1][n][0]:.6f} {second} {E_ref:.6f}")
assert spin_error < 1e-6 and spin_gap < 1e-6
print(f"Largest spin-doublet difference: {spin_gap:.1e} mc^2")
print(f"Largest Dirac minus spin-free difference: {spin_error:.1e} mc^2")

# ---------- Opposite potentials vanishing at infinity ----------
pseudo = dirac_levels(gaussian_well(0.0, DEPTH))
pseudo_gap = 0.0
print("S=-V, V>0: lt, F nodes and E for kappa=-lt, then kappa=lt+1 [mc^2]")
for lt in range(1, 4):
    first, second = energies(pseudo, -lt), energies(pseudo, lt + 1)
    assert len(first) == len(second) == len(reference[lt])
    pseudo_gap = max(pseudo_gap, np.abs(first - second).max(initial=0))
    assert np.allclose(np.sort(-first), reference[lt], atol=1e-6, rtol=0)
    assert np.array_equal(node_counts(pseudo, -lt), node_counts(pseudo, lt + 1) + 1)
    for (E1, n1), (E2, n2) in zip(pseudo[-lt], pseudo[lt + 1]):
        print(f"  {lt}  {n1} {E1:.6f}  {n2} {E2:.6f}")
assert pseudo_gap < 1e-6
for kappa in KAPPAS:
    mirrored = np.sort(-energies(spin, -kappa))
    assert len(mirrored) == len(pseudo[kappa])
    assert np.allclose(energies(pseudo, kappa), mirrored, atol=1e-6, rtol=0)
print(f"Largest pseudospin-doublet difference: {pseudo_gap:.1e} mc^2")
ordinary = abs(energies(pseudo, -2)[-1] - energies(pseudo, 1)[-1])
assert ordinary > 1e-3
print(f"S=-V, highest l=1 levels (unequal F nodes, not spin partners) differ by {ordinary:.6f} mc^2")

reversed_sign = dirac_levels(gaussian_well(0.0, -DEPTH))
n_reversed = sum(len(levels) for levels in reversed_sign.values())
assert n_reversed == 0
print(f"S=-V, V<0: number of gap levels found = {n_reversed}")

# ---------- Confining opposite potentials: levels above +m ----------
confined = dirac_levels(confining_well, low=1.02, high=1.50)


def oscillator_energy(N):
    target = np.sqrt(STIFFNESS) * (2 * N + 3)
    return brentq(lambda E: np.sqrt(E - 1) * (E + 1) - target, 1, 5, xtol=1e-13)


confined_error = 0.0
print("Confined S=-V: lt, N, F nodes and E (kappa=-lt; lt+1), formula [mc^2]")
for lt in range(1, 4):
    shells = [N for N in range(lt, 20, 2) if oscillator_energy(N) < 1.50]
    expected = np.array([oscillator_energy(N) for N in shells])
    for kappa in (-lt, lt + 1):
        assert len(confined[kappa]) == len(expected)
        difference = np.abs(energies(confined, kappa) - expected)
        confined_error = max(confined_error, difference.max(initial=0))
    assert np.array_equal(node_counts(confined, lt + 1), np.arange(len(expected)))
    assert np.array_equal(node_counts(confined, -lt), np.arange(len(expected)) + 1)
    for i, N in enumerate(shells):
        E1, n1 = confined[-lt][i]
        E2, n2 = confined[lt + 1][i]
        print(f"  {lt} {N}  {n1} {E1:.6f}  {n2} {E2:.6f}  {expected[i]:.6f}")
assert confined_error < 1e-6
print(f"Largest confined-level minus formula difference: {confined_error:.1e} mc^2")

# ---------- Origin and size of spin-orbit splitting ----------
strength = 0.02
plus = dirac_levels(gaussian_well(-DEPTH, -strength), [-3, -2, 1, 2], 0.3)
minus = dirac_levels(gaussian_well(-DEPTH, strength), [-3, -2, 1, 2], 0.3)
print(f"Delta strengths in finite difference: +/-{strength} mc^2")
for l in (1, 2):
    split_plus = plus[-l - 1][0][0] - plus[l][0][0]
    split_minus = minus[-l - 1][0][0] - minus[l][0][0]
    measured = (split_plus - split_minus) / (2 * strength)
    predicted = splitting_slope(l, reference[l][0])
    assert abs(measured / predicted - 1) < 2e-3
    print(f"l={l} splitting slope: Dirac {measured:.6f}, formula {predicted:.6f} (no unit)")

vector = dirac_levels(gaussian_well(-DEPTH, -DEPTH))
for l in (1, 2):
    upper_j, lower_j = vector[-l - 1][0][0], vector[l][0][0]
    assert upper_j - lower_j > 1e-3
    print(f"S=0, l={l}: E(j=l+1/2)={upper_j:.6f}, E(j=l-1/2)={lower_j:.6f} mc^2")
    print(f"S=0, l={l}: spin-orbit splitting {upper_j-lower_j:.6f} mc^2")

print("verified")
```

Printed output:

```
Gaussian depth 0.6 mc^2, range 8.0 hbar/(mc)
Confining coefficient a = 0.02 (units hbar=c=m=1)
Gap levels searched: |E| < 0.95 mc^2
Largest commutator, S=V, spin: 3.5e-16 mc^2 hbar
Largest commutator, S=-V, pseudospin: 3.5e-16 mc^2 hbar
Same for S=0, spin: 0.1973 mc^2 hbar
Same for S=0, pseudospin: 0.1973 mc^2 hbar
S=V: l, F nodes, E(j=l+1/2), E(j=l-1/2), spin-free E [mc^2]
  0 0 0.610190 none 0.610190
  0 1 0.815814 none 0.815814
  1 0 0.726644 0.726644 0.726644
  1 1 0.896330 0.896330 0.896330
  2 0 0.828210 0.828210 0.828210
  3 0 0.916325 0.916325 0.916325
Largest spin-doublet difference: 9.8e-11 mc^2
Largest Dirac minus spin-free difference: 2.7e-10 mc^2
S=-V, V>0: lt, F nodes and E for kappa=-lt, then kappa=lt+1 [mc^2]
  1  2 -0.896330  1 -0.896330
  1  1 -0.726644  0 -0.726644
  2  1 -0.828210  0 -0.828210
  3  1 -0.916325  0 -0.916325
Largest pseudospin-doublet difference: 9.8e-11 mc^2
S=-V, highest l=1 levels (unequal F nodes, not spin partners) differ by 0.218020 mc^2
S=-V, V<0: number of gap levels found = 0
Confined S=-V: lt, N, F nodes and E (kappa=-lt; lt+1), formula [mc^2]
  1 1  1 1.112085  0 1.112085  1.112085
  1 3  2 1.304930  1 1.304930  1.304930
  2 2  1 1.202094  0 1.202094  1.202094
  2 4  2 1.414952  1 1.414952  1.414952
  3 3  1 1.304930  0 1.304930  1.304930
Largest confined-level minus formula difference: 3.3e-10 mc^2
Delta strengths in finite difference: +/-0.02 mc^2
l=1 splitting slope: Dirac 0.020082, formula 0.020080 (no unit)
l=2 splitting slope: Dirac 0.024579, formula 0.024579 (no unit)
S=0, l=1: E(j=l+1/2)=0.700750, E(j=l-1/2)=0.692370 mc^2
S=0, l=1: spin-orbit splitting 0.008379 mc^2
S=0, l=2: E(j=l+1/2)=0.802124, E(j=l-1/2)=0.790786 mc^2
S=0, l=2: spin-orbit splitting 0.011338 mc^2
verified
```
